\section*{Why Standing-Wave Hole Burning Destabilizes Quantum Cascade Lasers but Hardly Diodes}

\section{Result}

A standing wave depletes the gain at its antinodes and leaves it high at its nodes. This gain grating feeds neighbouring modes. Carrier diffusion weakens it, in weak saturation, by the factor
\begin{equation}
1+d,\qquad d=4k^2D\tau ,
\end{equation}
where $k$ is the wavenumber in the medium, $D$ the diffusion constant and $\tau$ the carrier lifetime. For the two devices treated below, $1+d$ is 1.13 in a mid-infrared quantum cascade laser (QCL) and about 4100 in a near-infrared diode. In $d$ itself the two differ by a factor $3.1\times10^4$: 1000 from the lifetime, 112 from the shorter grating of the diode and 0.28 from its smaller $D$.

The size of the grating does not by itself fix where a second mode appears. Neighbouring modes beat with the first one, and a grating that follows the beat gives them no net gain. With mode spacing $\Delta$ (angular frequency) and dephasing time $T_2$, the nearest pair of side modes starts to grow at the scaled intensity
\begin{equation}
s_c=2(1+d)\,r^2(1+x^2),\quad r=\frac{(1+d)T_2}{\tau},\quad x=\frac{\Delta\tau}{1+d},
\label{eq:onset}
\end{equation}
provided $r\ll1$ and $s_c\ll1+d$. In the examples the QCL becomes unstable about 6\% above threshold, while the diode would need tens of times its threshold current. The second statement concerns this mechanism alone, without coupling between the carriers and the refractive index. That coupling can bring the onset close to threshold, and a diode can run on several modes for other reasons too.

\section{The grating and the gain it leaves unused}

Atomic units are used in the algebra, so $k=n\omega/c$ and $D=\mu k_BT$ for mobility $\mu$ and refractive index $n$. The gain is taken as proportional to the carrier density above transparency. Let $u$ be that density divided by its threshold value, and $p$ the pump measured the same way, so that lasing starts at $p=1$. The gain line is homogeneous, the pump is uniform, and the two facets are equal. Then
\begin{equation}
\tau\,\partial_t u=p-u-|E|^2u+D\tau\,\partial_z^2u ,
\label{eq:carriers}
\end{equation}
which fixes the scale of the field: at $|E|^2=1$ stimulated emission removes carriers as fast as all other decay.

One mode has the shape $\varphi_0=\sqrt2\sin k_0z$ with $k_0=k$, whose mean square is 1. With intensity $s$ and $\theta=2kz$,
\begin{equation}
|E|^2=2s\sin^2kz=s(1-\cos\theta),\qquad
D\tau\,\partial_z^2=4k^2D\tau\,\partial_\theta^2=d\,\partial_\theta^2 .
\end{equation}
The steady state obeys
\begin{equation}
u(1+s-s\cos\theta)-d\,u''=p .
\end{equation}
Insert $u=u_0+u_1\cos\theta+u_2\cos2\theta+\dots$ and use $\cos^2\theta=\tfrac12(1+\cos2\theta)$ and $\cos\theta\cos2\theta=\tfrac12(\cos\theta+\cos3\theta)$. The constant terms and the terms in $\cos\theta$ give
\begin{align}
(1+s)u_0-\tfrac12su_1&=p,\label{eq:h0}\\
(1+s+d)u_1-su_0-\tfrac12su_2&=0.\label{eq:h1}
\end{align}
The next harmonic is smaller, $u_2\approx su_1/[2(1+s+4d)]$. Dropping it leaves
\begin{equation}
\frac{u_1}{u_0}=\frac{s}{1+s+d}.
\label{eq:grating}
\end{equation}
Compared with $d=0$ at the same $s$, the grating is reduced by about $(1+s+d)/(1+s)$, which tends to $1+d$ for $s\ll1$. This ratio is good to a few per cent up to $s\approx0.5$; at stronger saturation the harmonics dropped for $d=0$ matter. Strong light shortens the effective lifetime and so leaves diffusion less time to act.

The running mode must have gain equal to loss. Its gain is the average of $u\varphi_0^2=u(1-\cos\theta)$, hence
\begin{equation}
u_0-\tfrac12u_1=1 .
\label{eq:clamp}
\end{equation}
Writing (\ref{eq:h0}) as $u_0+s(u_0-\tfrac12u_1)=p$ gives $p=u_0+s$.

A neighbouring mode has another whole number of half-waves in the cavity. Its factor $\cos2k_mz$ averages to zero against the grating, so it sees the static gain $u_0$. By (\ref{eq:clamp}) the spare gain is
\begin{equation}
u_0-1=\tfrac12u_1\approx\frac{s}{2(1+d)}\qquad(s\ll1+d).
\label{eq:spare}
\end{equation}

The limit without diffusion can be solved for any $s$. There $u=p/(1+s-s\cos\theta)$, whose average is $u_0=p/\sqrt{1+2s}$. With $p=u_0+s$ this becomes $u_0(\sqrt{1+2s}-1)=s$, or
\begin{equation}
u_0=\tfrac12\left(1+\sqrt{1+2s}\right).
\end{equation}
At $s=0.5$ the spare gain is 0.207 of the threshold gain. At small $s$ it is $s/2$, in agreement with (\ref{eq:spare}).

\section{Why spare gain is not enough}

A side mode at detuning $\Delta$ from the centre of a Lorentzian line has its gain multiplied by the real part of $1/(1-i\Delta T_2)$, which is $1-\Delta^2T_2^2$ for small $\Delta T_2$. If spare gain merely had to cover this deficit, the onset would be $s=2(1+d)\Delta^2T_2^2$. That estimate omits the beat between the modes.

Add two weak side modes:
\begin{equation}
E=\sqrt s\,\varphi_0+a_+\varphi_+e^{-i\Delta t}+a_-\varphi_-e^{i\Delta t},
\end{equation}
with $\varphi_\pm=\sqrt2\sin(k\pm\delta)z$, $\delta=\pi/\ell$ and cavity length $\ell$. To first order in $a_\pm$, the part of $|E|^2$ varying as $e^{-i\Delta t}$ is $\sqrt s\,(a_+\varphi_0\varphi_++a_-^*\varphi_0\varphi_-)$, where
\begin{equation}
\varphi_0\varphi_\pm=\cos\delta z-\cos(2k\pm\delta)z .
\end{equation}
The beat therefore has a part as long as the cavity and a part with the period of the grating. Let the carriers respond as $v\,e^{-i\Delta t}$ plus the complex conjugate. To leading order in $s$, $u\approx1$ in the stimulated term of (\ref{eq:carriers}), and
\begin{equation}
(1-i\Delta\tau-D\tau\partial_z^2)v=-\sqrt s\,(a_+\varphi_0\varphi_++a_-^*\varphi_0\varphi_-).
\end{equation}
Diffusion over the cavity length is negligible when the cavity holds thousands of half-waves, and $2k\pm\delta$ may be replaced by $2k$ in the decay rate. The two responses are
\begin{equation}
L=\frac1{1-i\Delta\tau},\qquad G=\frac1{1+d-i\Delta\tau},
\end{equation}
so that
\begin{equation}
\begin{aligned}
v=-\sqrt s\,\{&L(a_++a_-^*)\cos\delta z\\
&-G[a_+\cos(2k+\delta)z+a_-^*\cos(2k-\delta)z]\}.
\end{aligned}
\end{equation}
The modulated gain $v$ scatters the strong mode $\sqrt s\,\varphi_0$ into the side modes. For $a_+$ the amount is the average of $\sqrt s\,\varphi_+\varphi_0v$. Each squared cosine averages to $\tfrac12$ and each product of different cosines to zero, which gives
\begin{equation}
-\tfrac s2\left[(L+G)a_++La_-^*\right].
\end{equation}
The equation for $a_-^*$ follows by exchanging $a_+$ and $a_-^*$. Two patterns therefore evolve independently. For $a_-^*=a_+$, an amplitude modulation, the loss is $s\,\mathrm{Re}(L+\tfrac12G)$. For $a_-^*=-a_+$, a frequency modulation, the term $L$ cancels and the loss is $\tfrac s2\mathrm{Re}\,G$. The second pattern has the smaller loss, because $\mathrm{Re}\,L>0$. With
\begin{equation}
\mathrm{Re}\,G=\frac{1+d}{(1+d)^2+\Delta^2\tau^2}=\frac1{1+d}\,\frac1{1+x^2},
\end{equation}
its net gain, relative to the threshold gain, is
\begin{align}
g&=\frac{s}{2(1+d)}-\frac{s}{2(1+d)}\frac1{1+x^2}-\Delta^2T_2^2\nonumber\\
&=\frac{s}{2(1+d)}\frac{x^2}{1+x^2}-\Delta^2T_2^2 .
\label{eq:net}
\end{align}
Setting $g=0$ and using $\Delta T_2=rx$ gives (\ref{eq:onset}). Written out, the onset has two parts:
\begin{equation}
s_c=\frac{2(1+d)^3T_2^2}{\tau^2}+2(1+d)\Delta^2T_2^2 .
\label{eq:parts}
\end{equation}
The second is the estimate without beats; the first is the price of the beats. The derivation ignored the dephasing lag, of order $\Delta T_2$, in the beat terms. Compared with the carrier lag $x$ this is $\Delta T_2/x=r$, which is why $r$ must be small. The derivation also left out the term $|E|^2v$ in the carrier response. In the frequency-modulated pattern $v\propto\sin2kz\,\sin\delta z$, and multiplying by $s(1-\cos2kz)$ gives $sv$ plus a higher harmonic. The term therefore adds $s$ to the decay rate $1+d$, and it is negligible for $s\ll1+d$ even if $s$ itself is large, as in the diode below.

The cancellation at small $x$ has a simple picture. Take $a_+=b$ real and $a_-=-b$. At $t=0$ the added field is
\begin{equation}
b(\varphi_+-\varphi_-)=2\sqrt2\,b\cos kz\,\sin\delta z ,
\end{equation}
which shifts the standing wave locally: $\sin kz$ becomes $\sin(kz+\epsilon\sin\delta z)$ with $\epsilon=2b/\sqrt s$. A quarter of a beat later the added field is imaginary and proportional to $\sin kz\cos\delta z$, which changes the phase of the wave but not its intensity. If the carriers follow the shift, the holes stay under the antinodes and the shifted wave has the same gain as before. If they lag, the antinodes move into less depleted material. Spatial hole burning drives the side modes through this lag.

\section{Two devices in numbers}

The inputs are rough typical values for an InGaAs/AlInAs QCL and a GaAs quantum-well diode at 300 K.

\begin{center}
\begin{tabular}{lrr}
 & QCL & diode\\
\hline
wavelength (nm) & 8000 & 850\\
refractive index & 3.2 & 3.6\\
group index & 3.4 & 4.0\\
cavity length (mm) & 3 & 0.3\\
lifetime (ps) & 1 & 1000\\
gain half-width (meV) & 5 & 20\\
total loss (cm$^{-1}$) & 10 & 50\\
$D$ (cm$^2$/s) & 51.7 & 14.4
\end{tabular}
\end{center}

The QCL value of $D$ follows from a mobility of 2000 cm$^2$/Vs. In the diode electrons and holes must move together. A field $F$ keeps their fluxes equal: $J=-D_nN'-\mu_nNF=-D_pN'+\mu_pNF$. Multiplying the first form by $\mu_p$, the second by $\mu_n$ and adding removes $F$ and gives
\begin{equation}
D=\frac{\mu_pD_n+\mu_nD_p}{\mu_n+\mu_p}=\frac{2\mu_n\mu_p}{\mu_n+\mu_p}k_BT .
\end{equation}
Mobilities of 4000 and 300 cm$^2$/Vs then act as 558 cm$^2$/Vs.

The grating periods $\pi/k$ are 1250 nm and 118 nm. For the QCL,
\begin{equation}
d=\left(\frac{2\pi}{1.25\times10^{-4}\,\mathrm{cm}}\right)^2(51.7\,\mathrm{cm^2/s})(10^{-12}\,\mathrm s)=0.131 ,
\end{equation}
and the same product for the diode is 4090. The ratio, $3.1\times10^4$, is 1000 from $\tau$, times 112 from $k^2$, times 0.28 from $D$.

At the same pump, $p=1.5$, a numerical solution of the steady state gives $s=0.361$ in the QCL, a grating $u_1/u_0=0.245$ and a spare gain of 0.139. Equation (\ref{eq:grating}) gives $0.361/1.491=0.242$. In the diode the grating is $1.2\times10^{-4}$ and the spare gain $6\times10^{-5}$, less than a tenth of the deficit $\Delta^2T_2^2=6.7\times10^{-4}$ of its nearest mode.

For the onset, $T_2$ is $\hbar$ divided by the half-width: 0.132 ps and 0.0329 ps. The mode spacings are 0.061 and 0.52 meV, so $r=0.149$, $x=0.082$ for the QCL and $r=0.134$, $x=0.192$ for the diode. Then
\begin{align}
\text{QCL: }s_c&=2(1.131)(0.1488)^2(1.007)\approx0.050,\\
\text{diode: }s_c&=2(4088)(0.1345)^2(1.037)\approx153 .
\end{align}
In the QCL the beat term of (\ref{eq:parts}) supplies nearly all of this; the estimate without beats would be 0.0003. In the diode that estimate would be 5.5.

The dropped terms can be restored by keeping the polarization $P$ as a variable, with $T_2\partial_tP=uE-P$ and the stimulated term $\mathrm{Re}(E^*P)$ in (\ref{eq:carriers}). These Maxwell--Bloch equations were linearized around the single-mode state, with three cavity modes and the tabulated loss, and the eigenvalues computed on a grid. The model cavity held eight half-waves, with the carrier decay rates set to their long-cavity values. The nearest pair starts to grow at $s=0.045$ in the QCL and 136 in the diode. Equation (\ref{eq:onset}) is 13\% above both, an error of the size of $r$.

The corresponding pumps are $p=1.064$ and 137. If a fraction $f$ of the threshold carriers is needed for transparency, the current ratio is $I/I_{\mathrm{th}}=1+(1-f)(p-1)$. With $f=0$ for the QCL and $f=0.6$ for the diode, the ratios are 1.06 and about 56. These values are for the nearest pair. In the diode the third pair starts to grow earlier, near $s\approx90$, which is still more than thirty times the threshold current. It grows as an amplitude modulation, helped by the delayed response of the polarization, which (\ref{eq:onset}) leaves out; without the grating it would not grow. Such figures say that the mechanism is out of reach, not that a diode could be driven so hard.

\section{Lifetime or wavelength?}

Exchanging one property at a time, with $D$, $T_2$, mode spacing and loss held fixed, separates the causes. The eigenvalue calculation gives the following onsets for the nearest pair.

\begin{itemize}
\item The diode with the QCL lifetime has $d=4.1$ and an onset of 0.26 instead of 136.
\item The diode with the QCL wavenumber has $d=36$ and an onset of 0.049.
\item The QCL with the diode lifetime has $d=131$ and an onset of 0.11 instead of 0.045.
\item The QCL with the diode wavenumber has $d=14.6$, and no growth was found at the intensities sampled up to $s=50$, about a thousand times the QCL's own onset. Stronger saturation needs a finer grid than the one used. Here $r\approx2$, outside the range of (\ref{eq:onset}), and more distant pairs were not examined.
\end{itemize}

The diode thus owes its immunity to the long lifetime and the short grating together. The weak effect of lifetime on the QCL follows largely from the first term of (\ref{eq:parts}). With $d=A\tau$ it varies as $(1+A\tau)^3/\tau^2$, whose logarithmic derivative $3A/(1+A\tau)-2/\tau$ vanishes at $d=2$. Below that point a longer lifetime makes the grating lag more and lowers the onset; above it diffusion wins. A thousandfold increase takes the QCL through the minimum and up the other side.

\section{What real devices change}

The lifetimes, of order 1 ps and 1 ns, and the wavelengths are ordinary for these classes; mobilities and linewidths vary considerably between designs. The following sizes use the same inputs.

\emph{Finite scattering time.} Carriers diffuse after they have scattered, and before that they fly freely. With scattering time $\mu m$ (0.049 ps for QCL electrons of mass 0.043, 0.068 ps for holes of mass 0.4), Langevin motion turns the suppression factors into 1.12 and 3300; if every collision instead randomizes the velocity completely, the diode factor is about 3000. The $(1+d)^3$ law for the leading onset assumes a grating that decays exponentially, so these factors must not be inserted in it. With the actual decay of the grating, the onset of the nearest pair hardly changes in the QCL and falls by roughly a quarter to a half in the diode, depending on the scattering model.

\emph{Hot or degenerate carriers.} At fixed mobility $D$ grows with carrier temperature. At 500 K the QCL factor is 1.22, which raises its onset by about a quarter. Fermi pressure at $2\times10^{12}$ cm$^{-2}$ doubles the diode factor to about 8600. Neither changes the verdict.

\emph{Lower laser level.} Electrons collecting in the lower level form a grating too. For a lower lifetime of 0.2 ps and a transfer time of 1.5 ps from the upper level, the QCL factor becomes 1.11. The gain grating then also follows the beat more closely, and the onset rises by about a quarter.

\emph{Unequal travelling waves.} At an uncoated facet of reflectivity $R=[(n-1)/(n+1)]^2$ the fringe contrast $2\sqrt R/(1+R)$ is 0.82 in the QCL and 0.86 in the diode, so the grating there is somewhat weaker than assumed.

\emph{Index--gain coupling.} This is the largest correction. If carriers change the index by $\alpha$ times the gain change, the terms driving $a_+$ and $a_-^*$ acquire factors $1-i\alpha$ and $1+i\alpha$ (for $\alpha>0$ more carriers lower the index), and the two modulation patterns mix. Solving the resulting two-by-two problem lowers the QCL onset by a factor 0.69 for $\alpha=0.5$, and the diode onset by a factor 0.053 for $\alpha=3$. Applied to 136, the latter gives $s\approx7$ for the nearest pair. These two-by-two factors are estimates: the linearized Maxwell--Bloch equations with an instantaneous index term give 0.74 for the QCL factor, and for the diode $s\approx10$ for the nearest pair and $s\approx6$ for the second pair, which starts first, at roughly three times the threshold current. These factors assume equally spaced modes. The index changes do not act alone here. Without a grating both side modes would be driven only by $-\tfrac s2L(a_++a_-^*)$, multiplied by $1\mp i\alpha$; the two patterns would then have losses 0 and $s\,\mathrm{Re}\,L$, and nothing would grow in weak saturation. With equal spacing, the coupling therefore acts by strengthening the effect of the lagging grating. Material dispersion makes the spacing unequal and decouples the two side modes, and the long-wavelength one can then gain from the cavity-long beat even without a grating. For $\alpha=3$ and a dispersion of 5 ps$^2$/m the diode onset falls to $s\approx0.5$, about 1.2 times the threshold current. The value depends strongly on the dispersion: at 2 ps$^2$/m the onset is about twice as high, and at 0.5 ps$^2$/m the nearest pair needs $s\approx14$, so the second pair starts first, near $s\approx6$, as for equal spacing. Spontaneous emission, which also feeds side modes, lies outside this model.

\section{What to do about it}

For single-mode operation of a QCL, add loss that distinguishes the modes, for example with a frequency-selective grating. The beats take gain from the frequency-modulated pair, so to leading order its net gain cannot exceed the spare gain. At $p=1.5$ an extra side-mode loss of 14\% of the total, here 1.4 cm$^{-1}$, is then sufficient, if the index coupling is weak ($\alpha$ of about 0.5 leaves a margin, while at $\alpha=1$ the strongest pair has a net gain of 0.145 and still grows slightly) and the side modes keep the standing-wave shapes assumed above. The diode without index coupling needs no extra loss at this pump, because the curvature of the gain line already outweighs its small spare gain. With $\alpha=3$ and a dispersion of 5 ps$^2$/m this pump lies just at the onset, so no margin is left.

Shortening the cavity helps slowly. The second term of (\ref{eq:parts}) equals the first at $x=1$, which for the QCL means a spacing 12 times larger and a cavity of about 0.25 mm. The onset, measured relative to threshold, has then merely doubled, while the threshold itself rises several times: at that length uncoated facets alone lose about 50 cm$^{-1}$.

A ring that runs in one direction removes spatial hole burning, since $|e^{ikz}|^2$ is uniform and burns no grating. It does not guarantee a single mode: the cavity-long beat remains, and with strong index coupling and dispersion, as in the diode example, it can still make side modes grow. Backscattering restores the fringes in part.

Well above the onset the nearest pair is no longer the fastest to grow. Maximizing (\ref{eq:net}) over $x$, with $\Delta T_2=rx$, gives
\begin{equation}
1+x^2=\frac1r\sqrt{\frac{s}{2(1+d)}} .
\end{equation}
For the QCL at $p=1.5$ the right side is $0.399/0.149=2.7$, so $x\approx1.3$, about 16 mode spacings from the centre. At this $s$ the weak-saturation result is an estimate. It indicates that a filter which suppresses the adjacent modes alone would leave the strongest side modes free to grow.
